**Coercivity and internal bias from two zero crossings**

For a loop that crosses zero polarization at applied fields $E_+$ (rising branch) and $E_-$ (falling branch), the coercivity is $(E_+-E_-)/2$, the centre shift is $(E_++E_-)/2$, and the equivalent internal bias $E_b$ is minus that shift. Crossings at $+8$ and $-4$ MV/m give 6, $+2$ and $-2$ MV/m. The program sweeps a film of many two-state units and asserts that its crossings agree with these relations, also for a skewed threshold distribution and for both signs of bias. A viscous double-well model is asserted to obey the same relations, with a half-width that depends on sweep rate and a centre that does not. The program also asserts that the deeper well has the sign of the bias. Further assertions cover the linear dielectric response, a vertical offset and a drive too weak to saturate the film. The output shows that the weak drive causes the largest error in the centre among the cases computed, $+2.40$ instead of $+2.00$ MV/m.

## Numerical verification

```python
# Result under test: a ferroelectric loop crosses P = 0 at applied fields
# E_up (rising branch) and E_down (falling branch). With total field
# E_total = E_applied + E_bias and a symmetric unbiased loop,
#   coercivity = (E_up - E_down)/2,  centre shift = (E_up + E_down)/2,
#   E_bias = -(centre shift).
# Fields are in MV/m, polarization in uC/cm2 unless a name says otherwise.
import numpy as np
from scipy.constants import epsilon_0
from scipy.stats import norm


def analyse(e_up, e_down):
    """Return coercivity, centre shift and equivalent internal bias."""
    centre = (e_up + e_down) / 2
    return (e_up - e_down) / 2, centre, -centre


def crossing(field, polarization):
    """Applied field of the first zero crossing, by linear interpolation."""
    i = np.where(polarization[:-1] * polarization[1:] <= 0)[0][0]
    p0, p1 = polarization[i], polarization[i + 1]
    return field[i] - p0 * (field[i + 1] - field[i]) / (p1 - p0)


# Film of many two-state units: each has a coercive field and a local field.
quantiles = norm.ppf((np.arange(120) + 0.5) / 120)
z_coercive, z_local = [a.ravel() for a in np.meshgrid(quantiles, quantiles)]
local_field = 0.8 * z_local


def film_loop(unit_coercive, bias, amplitude):
    """Sweep the film twice; return field and mean state of second cycle."""
    threshold_up = unit_coercive - local_field
    threshold_down = -unit_coercive - local_field
    rising = np.linspace(-amplitude, amplitude, int(round(100 * amplitude)) + 1)
    is_up = np.zeros(unit_coercive.size, dtype=bool)
    for _ in range(2):
        branches = []
        for fields in (rising, rising[::-1]):
            mean_state = np.empty(fields.size)
            for k, applied in enumerate(fields):
                total = applied + bias
                is_up |= total >= threshold_up
                is_up &= total > threshold_down
                mean_state[k] = 2 * np.count_nonzero(is_up) / is_up.size - 1
            branches += [fields, mean_state]
    return branches


def film_crossings(loop):
    return crossing(loop[0], loop[1]), crossing(loop[2], loop[3])


# The exercise
given_up, given_down = 8.0, -4.0
coercivity, centre, bias = analyse(given_up, given_down)

# Forward test: a film with this coercivity and bias must show the given loop.
drive = 20.0
symmetric_units = coercivity + 1.2 * z_coercive
loop = film_loop(symmetric_units, bias, drive)
seen_up, seen_down = film_crossings(loop)
assert abs(seen_up - given_up) < 0.02      # field step of the sweep
assert abs(seen_down - given_down) < 0.02

# Skewed threshold distribution, both signs of bias; coercivity not put in.
skewed_units = 6.0 * np.exp(0.25 * z_coercive)
unbiased_up, unbiased_down = film_crossings(film_loop(skewed_units, 0.0, drive))
assert abs(unbiased_up + unbiased_down) < 0.02
for true_bias in (-2.0, 1.3):
    found = analyse(*film_crossings(film_loop(skewed_units, true_bias, drive)))
    assert abs(found[0] - unbiased_up) < 0.02
    assert abs(found[2] - true_bias) < 0.02

# Double-well polarization p with viscous dynamics (time in drive periods).
WELL = 15.0  # field scale of the double well, MV/m


def double_well_crossings(bias_field, viscosity, steps=40000):
    dt = 1.0 / steps

    def applied(t):
        return drive * (4 * t - 1 if t < 0.5 else 3 - 4 * t)

    def rate(t, p):
        return (applied(t) + bias_field + WELL * p - WELL * p**3) / viscosity

    p, found = -1.3, []
    for k in range(steps):
        t = k * dt
        k1 = rate(t, p)
        k2 = rate(t + dt / 2, p + dt * k1 / 2)
        k3 = rate(t + dt / 2, p + dt * k2 / 2)
        k4 = rate(t + dt, p + dt * k3)
        new = p + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        if p * new < 0:
            found.append(applied(t + dt * p / (p - new)))
        p = new
    assert len(found) == 2
    return found


widths = []
for viscosity in (0.02, 0.005):
    reference = analyse(*double_well_crossings(0.0, viscosity))
    shifted = analyse(*double_well_crossings(bias, viscosity))
    assert abs(shifted[0] - reference[0]) < 0.01
    assert abs(shifted[2] - bias) < 0.01
    widths.append((shifted[0], shifted[1]))
assert widths[0][0] - widths[1][0] > 0.3        # faster sweep: wider loop
assert abs(widths[0][1] - widths[1][1]) < 0.01  # same centre

# The deeper well at zero applied field has the sign of the bias.
for b in (bias, -bias):
    stationary = np.roots([WELL, 0, -WELL, -b])
    assert np.max(np.abs(stationary.imag)) < 1e-9   # both wells still exist
    p = stationary.real
    energy = -WELL * p**2 / 2 + WELL * p**4 / 4 - b * p
    assert np.sign(p[np.argmin(energy)]) == np.sign(b)

# Worked film: rough typical values
thickness_nm = 200.0
switchable = 25.0
susceptibility = 400.0
leak_density = 1e-6      # A/cm2 at peak field
frequency = 1e3          # Hz
rate_exponent = 0.05     # coercivity ~ frequency**exponent
to_volt = thickness_nm * 1e-3   # (MV/m) * nm -> V
field_up, state_up, field_down, state_down = loop
p_up, p_down = switchable * state_up, switchable * state_down
remanent_negative = np.interp(0.0, field_up, p_up)
remanent_positive = np.interp(0.0, field_down[::-1], p_down[::-1])
assert remanent_negative < 0 < remanent_positive
assert abs(remanent_negative) > remanent_positive
slope = (np.interp(seen_up + 0.2, field_up, p_up)
         - np.interp(seen_up - 0.2, field_up, p_up)) / 0.4


def reread(extra_up, extra_down):
    """Analyse the loop after adding a further polarization signal."""
    return analyse(crossing(field_up, p_up + extra_up),
                   crossing(field_down, p_down + extra_down))


# Linear dielectric response to the total field, uC/cm2 per MV/m
linear = epsilon_0 * susceptibility * 1e6 * 100
lin_up, lin_down = linear * (field_up + bias), linear * (field_down + bias)
with_linear = reread(lin_up, lin_down)
assert abs(with_linear[1] - centre) < 0.02
assert with_linear[0] < coercivity
# Vertical centring makes the two tip polarizations equal and opposite.
tip_mean = (p_up[-1] + lin_up[-1] + p_up[0] + lin_up[0]) / 2
auto_centred = reread(lin_up - tip_mean, lin_down - tip_mean)
assert auto_centred[1] < with_linear[1]
# A plain vertical offset imitates a bias and leaves the width alone.
offset = reread(1.0, 1.0)
assert offset[1] < centre - 0.03
assert abs(offset[0] - coercivity) < 0.02
# Leakage: charge passed in one half period bounds the false polarization.
leak_charge = leak_density / (4 * frequency) * 1e6
leak_field = leak_charge / slope
decade_change = coercivity * (10**rate_exponent - 1)
# Too weak a drive leaves part of the film unswitched.
weak_drive = 9.0
weak_up, weak_down = film_crossings(film_loop(symmetric_units, bias, weak_drive))
weak = analyse(weak_up, weak_down)
assert weak[1] > centre + 0.1 and weak[0] < coercivity - 0.1

print(f"given rising crossing: {given_up:+.1f} MV/m")
print(f"given falling crossing: {given_down:+.1f} MV/m")
print(f"half-width coercivity: {coercivity:.1f} MV/m = {coercivity*10:.0f} kV/cm")
print(f"loop-centre shift: {centre:+.1f} MV/m = {centre*10:+.0f} kV/cm")
print(f"equivalent internal bias: {bias:+.1f} MV/m = {bias*10:+.0f} kV/cm")
print(f"simulated film, rising crossing: {seen_up:+.2f} MV/m")
print(f"simulated film, falling crossing: {seen_down:+.2f} MV/m")
print(f"double well, fast sweep: half-width {widths[0][0]:.2f} MV/m")
print(f"double well, fast sweep: centre {widths[0][1]:+.2f} MV/m")
print(f"double well, 4x slower: half-width {widths[1][0]:.2f} MV/m")
print(f"double well, 4x slower: centre {widths[1][1]:+.2f} MV/m")
print(f"film thickness (rough): {thickness_nm:.0f} nm")
print(f"drive amplitude: {drive:.0f} MV/m")
print(f"polarization of fully switched film (rough): {switchable:.0f} uC/cm2")
print(f"linear susceptibility (rough): {susceptibility:.0f}")
print(f"rising crossing voltage: {given_up*to_volt:+.2f} V")
print(f"falling crossing voltage: {given_down*to_volt:+.2f} V")
print(f"equivalent built-in voltage: {bias*to_volt:+.2f} V")
print(f"positive remanence: {remanent_positive:+.2f} uC/cm2")
print(f"negative remanence: {remanent_negative:+.2f} uC/cm2")
print(f"loop slope at crossing: {slope:.1f} uC/cm2 per MV/m")
print(f"half-width with linear response: {with_linear[0]:.2f} MV/m")
print(f"centre with linear response: {with_linear[1]:+.2f} MV/m")
print(f"centre after vertical centring: {auto_centred[1]:+.2f} MV/m")
print(f"centre with +1 uC/cm2 offset: {offset[1]:+.2f} MV/m")
print(f"half-width with that offset: {offset[0]:.2f} MV/m")
print(f"leakage density (rough): {leak_density:.0e} A/cm2")
print(f"drive frequency: {frequency:.0f} Hz")
print(f"leakage charge per half period: {leak_charge:.1e} uC/cm2")
print(f"leakage effect on a crossing, below: {leak_field:.0e} MV/m")
print(f"frequency exponent (rough): {rate_exponent:.2f}")
print(f"coercivity rise per decade: {decade_change:.2f} MV/m")
print(f"weak drive amplitude: {weak_drive:.0f} MV/m")
print(f"weak drive, rising crossing: {weak_up:+.2f} MV/m")
print(f"weak drive, falling crossing: {weak_down:+.2f} MV/m")
print(f"weak drive, apparent half-width: {weak[0]:.2f} MV/m")
print(f"weak drive, apparent centre: {weak[1]:+.2f} MV/m")
print("no test failed")
```

It prints:

```
given rising crossing: +8.0 MV/m
given falling crossing: -4.0 MV/m
half-width coercivity: 6.0 MV/m = 60 kV/cm
loop-centre shift: +2.0 MV/m = +20 kV/cm
equivalent internal bias: -2.0 MV/m = -20 kV/cm
simulated film, rising crossing: +8.00 MV/m
simulated film, falling crossing: -4.00 MV/m
double well, fast sweep: half-width 6.78 MV/m
double well, fast sweep: centre +2.00 MV/m
double well, 4x slower: half-width 6.19 MV/m
double well, 4x slower: centre +2.00 MV/m
film thickness (rough): 200 nm
drive amplitude: 20 MV/m
polarization of fully switched film (rough): 25 uC/cm2
linear susceptibility (rough): 400
rising crossing voltage: +1.60 V
falling crossing voltage: -0.80 V
equivalent built-in voltage: -0.40 V
positive remanence: +24.89 uC/cm2
negative remanence: -25.00 uC/cm2
loop slope at crossing: 13.7 uC/cm2 per MV/m
half-width with linear response: 5.85 MV/m
centre with linear response: +2.00 MV/m
centre after vertical centring: +1.95 MV/m
centre with +1 uC/cm2 offset: +1.93 MV/m
half-width with that offset: 6.00 MV/m
leakage density (rough): 1e-06 A/cm2
drive frequency: 1000 Hz
leakage charge per half period: 2.5e-04 uC/cm2
leakage effect on a crossing, below: 2e-05 MV/m
frequency exponent (rough): 0.05
coercivity rise per decade: 0.73 MV/m
weak drive amplitude: 9 MV/m
weak drive, rising crossing: +8.00 MV/m
weak drive, falling crossing: -3.19 MV/m
weak drive, apparent half-width: 5.60 MV/m
weak drive, apparent centre: +2.40 MV/m
no test failed
```
